\section*{Why the first Matsubara self-energy of a Fermi liquid lacks $T^2$}

\section*{Question}

My impurity solver gives $\Sigma(i\omega_n)$ at many temperatures, and I want to decide whether the solution is a Fermi liquid without analytic continuation. I was told to plot $\mathrm{Im}\,\Sigma(i\pi T)$ against $T$ and look for a straight line through the origin. I do not see why that should work. On the real axis the scattering rate goes as $\omega^2+\pi^2T^2$, and setting $\omega\to i\pi T$ kills it, but $\mathrm{Im}\,\Sigma^R(\omega)$ is not an analytic function of $\omega$, so that substitution looks illegal. Is there a real proof? What does it assume, what is the slope, what is the first correction, and does a straight line prove a Fermi liquid?

\section*{Answer}

The substitution is not a proof, but it points at the right number, and the spectral representation shows why. I use $k_B=1$, $\beta=1/T$, $\omega_n=(2n+1)\pi T$ with $n\ge0$, and $f(\varepsilon)=1/(e^{\beta\varepsilon}+1)$, with energies counted from the Fermi level.

\subsection*{Spectral representation}

A causal local self-energy is analytic off the real axis and tends to a real constant (the Hartree term), so
\begin{equation}
\Sigma(z)=\Sigma_\infty+\int d\omega\,\frac{\rho(\omega,T)}{z-\omega},\qquad \rho=-\frac1\pi\,\mathrm{Im}\,\Sigma^R\ge0 .
\end{equation}
Since $1/(i\omega_n-\omega)=-(\omega+i\omega_n)/(\omega^2+\omega_n^2)$, the even part $\rho_e$ and the odd part $\rho_o$ of $\rho$ separate:
\begin{align}
\mathrm{Im}\,\Sigma(i\omega_n)&=-\omega_n\int d\omega\,\frac{\rho_e(\omega,T)}{\omega^2+\omega_n^2},\label{im}\\
\mathrm{Re}\,\Sigma(i\omega_n)&=\Sigma_\infty-\int d\omega\,\frac{\omega\,\rho_o(\omega,T)}{\omega^2+\omega_n^2}.\label{re}
\end{align}

\subsection*{Where $\omega^2+\pi^2T^2$ comes from}

The rule hangs on the ratio of the two coefficients, so I derive it, first at second order in $U$ about Hartree propagators with a $T$-independent spectral function $A(\varepsilon)$. For $0<\tau<\beta$,
\begin{equation}
G(\tau)=-\int d\varepsilon\,A\,e^{-\tau\varepsilon}(1-f),\qquad G(\beta-\tau)=-\int d\varepsilon\,A\,e^{\tau\varepsilon}f,
\end{equation}
where the second form uses $e^{-\beta\varepsilon}(1-f)=f$. The diagram with one closed loop is $\Sigma(\tau)=-U^2G(\tau)^2G(-\tau)=U^2G(\tau)^2G(\beta-\tau)$ by antiperiodicity. The half-filled atom fixes the sign: $G=-1/2$ gives $\Sigma=-U^2/8$, the transform of $U^2/(4i\omega_n)$. Inserting the integrals and matching to $\Sigma(\tau)=-\int d\omega\,\rho\,e^{-\tau\omega}[1-f(\omega)]$, with $1/(1-f)=1+e^{-\beta\omega}$,
\begin{equation}
\rho(\omega)=U^2(1+e^{-\beta\omega})\int d^3\varepsilon\;\delta(\omega-\varepsilon_1-\varepsilon_2+\varepsilon_3)\,A_1A_2A_3\,(1-f_1)(1-f_2)f_3 .\label{rho2}
\end{equation}
For $|\omega|,T$ small against the band, the Fermi factors and the delta function confine the $\varepsilon_i$ to the Fermi level, so at leading order $A\to A_0=A(0)$. Flip $\varepsilon_3\to-\varepsilon_3$, use $f(-\varepsilon)=1-f(\varepsilon)$, and write $1-f=e^{\beta\varepsilon/2}\phi$ with $\phi(\varepsilon)=1/[2\cosh(\beta\varepsilon/2)]$. The exponentials combine to $e^{\beta\omega/2}$, and $(1+e^{-\beta\omega})e^{\beta\omega/2}=1/\phi(\omega)$. So $\rho=U^2A_0^3I_3$, where $I_m=(\phi*\dots*\phi)/\phi$ with $m$ factors in the convolution.

The transform of $\phi$ follows from its poles at $\varepsilon=i(2j+1)\pi T$, with residues $T/[i(-1)^j]$. For $t>0$, and for $t<0$ by evenness,
\begin{equation}
s(t)=\int d\varepsilon\,\phi\,e^{i\varepsilon t}=2\pi T\sum_{j\ge0}(-1)^je^{-(2j+1)\pi Tt}=\frac{\pi T}{\cosh\pi Tt}.
\end{equation}
Set $\theta=\pi T\tanh\pi Tt$. Then $s'=-s\theta$, $\theta'=s^2$ and $\theta^2=\pi^2T^2-s^2$, whence $(s^a)'=-a s^a\theta$ and $(s^a)''=a^2s^a\theta^2-as^{a+2}=a^2\pi^2T^2s^a-a(a+1)s^{a+2}$, that is
\begin{equation}
s^{a+2}=\frac{a^2\pi^2T^2-\partial_t^2}{a(a+1)}\,s^a .
\end{equation}
The $m$-fold convolution is the inverse transform of $s^m$, and $-\partial_t^2$ becomes $\omega^2$. Starting from $I_1=1$,
\begin{equation}
I_3=\tfrac12(\omega^2+\pi^2T^2),\qquad I_5=\tfrac1{24}(\omega^2+\pi^2T^2)(\omega^2+9\pi^2T^2),
\end{equation}
and by the recursion every odd $I_m$ with $m\ge3$ keeps the factor $\omega^2+\pi^2T^2$. Both formulas were tested against explicit convolutions at three frequencies. Therefore
\begin{equation}
-\mathrm{Im}\,\Sigma^R=C(\omega^2+\pi^2T^2)+\dots,\qquad C=\tfrac{\pi}{2}U^2A_0^3 .\label{C}
\end{equation}

The next even term shows what the remainder looks like. Expand $A=A_0+A'\varepsilon+\frac12A''\varepsilon^2$; a factor $\varepsilon$ becomes $-i\partial_t$. An $\varepsilon^2$ on one line gives $-s^2s''=-s^2(\pi^2T^2s-2s^3)\to2I_5-\pi^2T^2I_3$, on any of three lines. An $\varepsilon$ on each of two lines gives $-s\,s'^2=-s^3(\pi^2T^2-s^2)\to I_5-\pi^2T^2I_3$; the pair (1,2) counts $+1$ and the two pairs containing the flipped line count $-1$ each. Collecting,
\begin{equation}
\rho_4=U^2A_0^3\,(\omega^2+\pi^2T^2)\left[\frac{A''}{8A_0}(\omega^2+3\pi^2T^2)-\frac{A'^2}{24A_0^2}(\omega^2-3\pi^2T^2)\right].\label{rho4}
\end{equation}

Beyond second order, $\mathrm{Im}\,\Sigma^R$ is a sum over cuts through $3,5,\dots$ on-shell lines, weighted by squared amplitudes. If the full $A$ and the amplitudes are smooth in energy and $T^2$ at the Fermi level, the three-line cut again gives a constant times $I_3$, and the five-line cut is quartic through $I_5$. I prove neither this decomposition into cuts nor the smoothness. The low-energy form of $\rho$ that they suggest is what ``local Fermi liquid'' means here, and it enters the theorem as a hypothesis.

\subsection*{The theorem}

Assume, for some fixed $\Lambda,K,K'$ and small $T$:
(a) for $|\omega|<\Lambda$, $\rho_e=(C/\pi)(\omega^2+\pi^2T^2)+R(\omega,T)$, with $|R(\omega,0)|\le K\omega^4$ and $|R(\omega,T)-R(\omega,0)|\le KT^2(\omega^2+\pi^2T^2)$;
(b) $\int_{|\omega|>\Lambda}|\rho_e(\omega,T)-\rho_e(\omega,0)|\,\omega^{-2}d\omega\le K'T^2$, and $L=\int_{|\omega|>\Lambda}\rho_e(\omega,0)\,\omega^{-2}d\omega$ is finite.
Equation (\ref{rho4}) has the form (a), and so does a drift $C\to C+O(T^2)$, such as a $T$-dependent DMFT bath or chemical potential would cause if they change by $O(T^2)$.

Split (\ref{im}) into three pieces. In the quadratic piece use
\begin{equation}
\omega^2+\pi^2T^2=(\omega^2+\omega_n^2)-(\omega_n^2-\pi^2T^2)
\end{equation}
and $\omega_n\int_{-\Lambda}^{\Lambda}d\omega/(\omega^2+\omega_n^2)=2\arctan(\Lambda/\omega_n)=\pi-2\arctan(\omega_n/\Lambda)$:
\begin{equation}
-\omega_n\frac C\pi\int_{-\Lambda}^\Lambda\frac{\omega^2+\pi^2T^2}{\omega^2+\omega_n^2}d\omega
=-\omega_n\frac{2\Lambda C}{\pi}+C(\omega_n^2-\pi^2T^2)\Big[1-\frac2\pi\arctan\frac{\omega_n}\Lambda\Big].
\end{equation}
Because $\arctan x\le x$, the arctangent term is at most $2C\omega_n^3/(\pi\Lambda)$ in size. This line is the legal form of your substitution. The polynomial is analytic even though $\mathrm{Im}\,\Sigma^R$ is not; dividing it by $\omega^2+\omega_n^2$ leaves as remainder its value at $\omega=i\omega_n$, and the narrow Lorentzian multiplies that value by $-\pi$. At $n=0$ numerator and denominator are equal and the remainder is zero.

For the other two pieces, with $F=R$ inside and $F=\rho_e$ outside,
\begin{equation}
\frac{F(\omega,T)}{\omega^2+\omega_n^2}-\frac{F(\omega,0)}{\omega^2}=\frac{F(\omega,T)-F(\omega,0)}{\omega^2+\omega_n^2}-\frac{\omega_n^2\,F(\omega,0)}{\omega^2(\omega^2+\omega_n^2)} .\label{split}
\end{equation}
Inside, the first term is at most $KT^2$ because $\omega_n\ge\pi T$, and the second at most $K\omega_n^2$ because $\omega^2\le\omega^2+\omega_n^2$; the integral is bounded by $2\Lambda K(T^2+\omega_n^2)$. Outside, (b) bounds the first term by $K'T^2$, and $\omega^2+\omega_n^2>\Lambda^2$ bounds the second by $L\omega_n^2/\Lambda^2$. After the prefactor $\omega_n$, all of these are $O(T^3)$ at fixed $n$. The $T$-independent pieces add up to
\begin{equation}
\lambda=\frac{2\Lambda C}\pi+\int_{-\Lambda}^{\Lambda}\frac{R(\omega,0)}{\omega^2}d\omega+L=\int d\omega\,\frac{\rho(\omega,0)}{\omega^2}.
\end{equation}
At $T=0$, (\ref{im}) reads $\mathrm{Im}\,\Sigma(i\nu)/\nu=-\int\rho/(\omega^2+\nu^2)$, which tends monotonically to $-\lambda$ as $\nu\to0^+$. With $1/Z=1-\partial_\nu\mathrm{Im}\,\Sigma(i\nu)|_{0^+}$ this gives $\lambda=1/Z-1$, and
\begin{equation}
\mathrm{Im}\,\Sigma(i\omega_n)=-\Big(\frac1Z-1\Big)\omega_n+C(\omega_n^2-\pi^2T^2)+O(T^3),\label{main}
\end{equation}
so that $\mathrm{Im}\,\Sigma(i\pi T)=-(1/Z-1)\pi T+O(T^3)$. The slope against $T$ is $-\pi\lambda=-\pi(1/Z-1)$, with $Z$ the zero-temperature quasiparticle weight, and the line is straight up to $T^3$. If $R(\omega,0)$ contained $K|\omega|^3$, the last term of (\ref{split}) would integrate to $K\omega_n^2\ln(1+\Lambda^2/\omega_n^2)$, a contribution of order $T^3\ln T$, still below $T^2$. A thermal partner $\propto T^2|\omega|$ gives a logarithm of the same order, and the two cancel at $n=0$ for the form $K|\omega|(\omega^2+\pi^2T^2)$, whose integrand in (\ref{im}) is just $K|\omega|$.

The rule is about the imaginary part. In (\ref{re}) there is no prefactor $\omega_n$, so the $O(T^2)$ changes of the integrand of the type (\ref{split}) enter unsuppressed. With particle-hole symmetry $\rho_o=0$ and the point is moot; the asymmetric example below has a $T^2$ term.

\subsection*{The same cancellation on the Matsubara axis}

Let $P(\tau)=G(\tau)G(\beta-\tau)$. It is symmetric under $\tau\to\beta-\tau$, so $P(i\Omega_m)$ is even in $\Omega_m=2\pi mT$. The product $\Sigma(\tau)=V(\tau)G(\tau)$, with $V=U^2P$ at second order, becomes
\begin{equation}
\Sigma(i\omega_n)=T\sum_mV(i\Omega_m)\,G(i\omega_n-i\Omega_m).\label{sum}
\end{equation}
Take any even, summable $V$ and an infinite flat band, $G(i\nu)=-i\pi N\,\mathrm{sgn}\,\nu$. The sign is $+$ for $m\le n$ and $-$ for $m\ge n+1$, so each $m\ge n+1$ cancels its partner $-m$:
\begin{equation}
\mathrm{Im}\,\Sigma(i\omega_n)=-\pi NT\Big[V(0)+2\sum_{m=1}^nV(i\Omega_m)\Big].\label{flat}
\end{equation}
At $n=0$ the static term alone survives. With $V=V(0)-a|\Omega|$ and $\sum_{m=1}^nm=n(n+1)/2$, this is $-NV(0)\,\omega_n+2\pi^2NaT^2n(n+1)$. Since $\omega_n^2-\pi^2T^2=4\pi^2T^2n(n+1)$, it has the form (\ref{main}) with $C=Na/2$.

For the bubble, transforming $P(\tau)$ and setting $\nu=\varepsilon_2-\varepsilon_1$ gives $P(i\Omega)=\int d\nu\,B(\nu)/(\nu-i\Omega)$ with $B(\nu)=\int d\varepsilon\,A(\varepsilon)A(\varepsilon+\nu)[f(\varepsilon)-f(\varepsilon+\nu)]$. The shift $\varepsilon\to\varepsilon+\nu$ in $B(-\nu)$ shows that $B$ is odd, and $\int[f(\varepsilon)-f(\varepsilon+\nu)]d\varepsilon=\nu$ gives $B\simeq A_0^2\nu$. Then
\begin{equation}
P(i\Omega)-P(0)=-\Omega^2\int d\nu\,\frac{B(\nu)/\nu}{\nu^2+\Omega^2}\simeq-\pi A_0^2|\Omega| ,
\end{equation}
so $a=\pi U^2A_0^2$, and with $N=A_0$ the value $C=Na/2$ agrees with (\ref{C}). For a band of finite width this argument yields the coefficient, while the control of the rest comes from the theorem.

\subsection*{Worked example}

Take round model parameters: a semicircular band of half-width $D=1$, $A=(2/\pi)\sqrt{1-x^2}$ with $x=\varepsilon+\mu$, a fixed Hartree-shifted $\mu=0.3D$, and $U=0.5D$. I use two approximations with Hartree propagators, neither self-consistent: second order, and the particle-hole ladder $V=U^2P/(1-UP)$, which has a frequency-dependent vertex. For the ladder, $\mathrm{Im}\,V^R=U^2\,\mathrm{Im}\,P^R/|1-UP^R|^2$. The low-energy $\rho$ is linear in $\mathrm{Im}\,V^R$ at small $\Omega$, so $C$ is divided by $(1-UP_0)^2$, with $P_0$ the static bubble at $T=0$. Splitting $f_1-f_2$ symmetrically and using $\mathrm{Re}\,G=2x$ inside the semicircle,
\begin{equation}
P_0=-2\int A f\,\mathrm{Re}\,G=-\frac8\pi\int_{-1}^{\mu}x\sqrt{1-x^2}\,dx=\frac{8}{3\pi}(1-\mu^2)^{3/2}=0.736853/D .
\end{equation}
With $A_0=0.607297/D$ and $1-UP_0=0.631573$,
\begin{align}
C_{\rm 2nd}&=\tfrac\pi2\times0.25\times0.607297^3=0.087955/D,\\
C_{\rm lad}&=0.087955/0.631573^2=0.220503/D .
\end{align}
The values $1/Z-1=0.0681256$ and $0.1193208$ ($Z=0.93622$ and $0.89340$) come from $T=0$ integrals for the slope on the imaginary axis; for second order the real-axis moment $\int\rho/\omega^2=0.06813$ was tested against that slope. Separately, $\Sigma(i\omega_n)$ was computed from $\tau$ quadrature and the sum (\ref{sum}) at 12 temperatures from $0.004D$ to $0.02D$ and fitted as $\mathrm{Im}\,\Sigma=a_1T+a_2T^2+a_3T^3+\dots$; all values are in the numerical output below. For the ladder, $a_1(n{=}0)=-0.374857=-\pi\times0.1193208$. At $n=1$, $a_2=17.4102/D=8\pi^2\times0.220503/D$; at $n=2$ the fit gives $52.2305/D$ against $24\pi^2C=52.2307/D$. At $n=0$, $a_2$ prints as $0.00000$ in both approximations, and the test required $|a_2|<10^{-4}\times8\pi^2C$. The real parts at $n=0$, without the Hartree term, have $T^2$ coefficients $-0.061/D$ (second order) and $+0.036/D$ (ladder). At fixed shifted $\mu$ the Hartree term $Un(T)$ adds its own, $UA'\pi^2/6=-0.165/D$.

Equation (\ref{rho4}) accounts for two more printed numbers. Here $A'/A_0=-\mu/(1-\mu^2)=-0.3297$ and $A''/A_0=-1/(1-\mu^2)^2=-1.2076$. At $\omega=0$, $T=0.01D$, the ratio of $\rho_4$ to the leading term is $(\pi^2T^2/4)(-3\times1.2076+0.1087)=-8.7\times10^{-4}$, and the real-axis convolution gives the ratio $0.99913$. The division argument applied to the quartic polynomial gives a $T^4$ term $-\pi\rho_4(i\omega_n)$. It vanishes at $n=0$ through the factor $\omega^2+\pi^2T^2$, which was tested for second order (below $2\%$ of the $n=1$ value). At $n=1$, $\omega^2=-9\pi^2T^2$, the bracket is $(0.75\times1.2076+0.5\times0.1087)\pi^2T^2=0.9600\,\pi^2T^2$, and with $U^2A_0^3=2C/\pi$, $a_4=16\pi^4\times0.9600\times0.087955=131.6/D^3$, as fitted. The ladder also prints $a_4(n{=}0)=0.00$; I have not derived that.

At $T=0.01D$ the ladder has $a_1T+a_3T^3=-3.74857\times10^{-3}+7.10\times10^{-6}=-3.74147\times10^{-3}D$, and the computed value is $-3.74149\times10^{-3}D$. A surviving term of size $C\pi^2T^2=2.2\times10^{-4}D$ would be about 30 times the cubic one. For $D=1$ eV this point is $T=116$ K with $\mathrm{Im}\,\Sigma(i\pi T)=-3.74$ meV.

Two estimators follow from (\ref{main}). Define $Z_n=1/[1-\mathrm{Im}\,\Sigma(i\omega_n)/\omega_n]$. If $\mathrm{Im}\,\Sigma/\omega_n=-\lambda+\delta_n$, then $Z_n\simeq Z+Z^2\delta_n$, with $\delta_0=a_3T^2/\pi$ and $\delta_1=8\pi CT/3+O(T^2)$. For the ladder at $T=0.01D$,
\begin{align}
Z_0&=1/(1+3.74149\times10^{-3}/0.0314159)=0.893579,\\
Z_1&=1/(1+9.67869\times10^{-3}/0.0942478)=0.906870,
\end{align}
too high by $0.02\%$ and $1.5\%$ of $Z=0.893399$. The first excess, $1.80\times10^{-4}$, equals $Z^2\delta_0=0.7982\times7.0998\times10^{-4}/\pi$. On doubling $T$ from $0.005D$ the errors grow by $3.99$ and $1.91$, near the predicted 4 and 2. Second, the linear terms cancel in $\mathrm{Im}\,\Sigma(i\omega_1)-3\,\mathrm{Im}\,\Sigma(i\omega_0)=8\pi^2CT^2+O(T^3)$:
\begin{equation}
C\approx\frac{-9.67869\times10^{-3}+3\times3.74149\times10^{-3}}{8\pi^2\times10^{-4}}=0.1958/D .
\end{equation}
This is $11\%$ below $C_{\rm lad}$, and the value $0.2076/D$ at $T=0.005D$ is $6\%$ below, as an $O(T)$ relative error implies. Removing that error, $2\times0.20761-0.19578=0.2194/D$, leaves $0.5\%$.

\subsection*{What the test detects and what it misses}

Some violations of (a) show up at $n=0$ through (\ref{im}); others, given below, do not. A residual rate, $\rho_e\ni\gamma/\pi$, adds the intercept $-\gamma$ as $T\to0$. A pole $W\delta(\omega)$, as in the half-filled atom, adds $-W/(\pi T)$. A form $\omega^2+b\pi^2T^2$ leaves the remainder $(b-1)\pi^2T^2$ at $n=0$, so $a_2=-(b-1)\pi^2C$; for $b=4$, $C=1/D$ and a Gaussian cutoff, quadrature gives $-29.6088/D=-3\pi^2/D$.

A straight line does not prove a Fermi liquid. Couple a flat band to an Einstein phonon, $V(i\Omega)=2g^2\omega_0/(\Omega^2+\omega_0^2)$, which is the transform of $V(\tau)=g^2[(1+n_B)e^{-\omega_0\tau}+n_Be^{\omega_0\tau}]$ with $n_B=1/(e^{\beta\omega_0}-1)$, and keep the one-phonon diagram. With $\lambda=NV(0)=2Ng^2/\omega_0$, (\ref{flat}) gives $\mathrm{Im}\,\Sigma(i\pi T)=-\pi\lambda T$ at every $T$. Matching exponentials in $\Sigma(\tau)=V(\tau)G(\tau)$ as before,
\begin{equation}
\rho(\omega)[1-f(\omega)]=Ng^2\{(1+n_B)[1-f(\omega-\omega_0)]+n_B[1-f(\omega+\omega_0)]\}.
\end{equation}
At $\omega=0$ the left factor is $1/2$ and the braces equal $(1+n_B)f(\omega_0)+n_B[1-f(\omega_0)]=n_B+f(\omega_0)=1/\sinh(\omega_0/T)$, so $\mathrm{Im}\,\Sigma^R(0)=-\pi\lambda\omega_0/\sinh(\omega_0/T)$. This is activated for $T\ll\omega_0$ and tends to $-\pi\lambda T$ for $T\gg\omega_0$. For $\lambda=0.5$ the real-axis rate at $T/\omega_0=0.2,\,1,\,3$ is $0.0212,\,1.337,\,4.626$ in units of $\omega_0$, while quadrature of (\ref{im}) with the phonon $\rho$ returns $\mathrm{Im}\,\Sigma(i\pi T)/(\pi T)=-0.5$ at all three temperatures. A regime with $T$-linear scattering thus passes the first-frequency test. The failure can persist to $T\to0$. Superpose such modes with a $T$-independent weight $g^2(\omega_0)\propto\omega_0^{1/2}$ at small $\omega_0$ and a cutoff. Then $V(0)=2\int d\omega_0\,g^2/\omega_0$ is finite and (\ref{flat}) still gives an exact line at $n=0$, while the rate $\propto\int d\omega_0\,\omega_0^{1/2}/\sinh(\omega_0/T)\propto T^{3/2}$ violates (a).

So use the first frequency to rule out a clean Fermi liquid in the sense of (a) and (b), for $T$ well below the scale $\Lambda$ on which (a) holds, and to read off $Z$ if the solution is one. An intercept alone can also come from elastic scattering on static disorder, which (a) excludes by definition. To support one, check also the two patterns in $n$ that (\ref{main}) predicts: that the linear coefficients stand as $2n+1$, and that the $T^2$ coefficients at $n=1$ and $n=2$ are positive and stand as $n(n+1)$, that is $1:3$, as $6.9447$ and $20.8340$ do at second order. The second pattern presumes $C>0$: the Einstein phonon at $T\ll\omega_0$ obeys (a) with $C=0$, its $T^2$ coefficients vanish, and $\mathrm{Im}\,\Sigma(i\omega_1)-3\,\mathrm{Im}\,\Sigma(i\omega_0)$ starts at $8\pi^3\lambda T^3/\omega_0^2$. The phonon fails the first of these for $T\gg\omega_0$: by (\ref{flat}), $\mathrm{Im}\,\Sigma(i\omega_1)=-\pi\lambda T[1+2\omega_0^2/(\omega_0^2+4\pi^2T^2)]\to-\pi\lambda T$, instead of three times the $n=0$ value.

\section*{Calculated quantities}
\begin{verbatim}
inputs: D = 1, U = 0.5 D, mu = 0.3 D; A0 = 0.607297 1/D
phase space at w/T = 0.0: I3 = 4.934802 T^2, I5 = 36.52841 T^4
phase space at w/T = 1.5: I3 = 6.059802 T^2, I5 = 45.99210 T^4
phase space at w/T = 4.0: I3 = 12.934802 T^2, I5 = 112.99244 T^4
P0 = 0.736853 1/D, 1 - U P0 = 0.631573
T = 0.01 D, w = 0.000 D: even rho / Fermi-liquid form = 0.99913
T = 0.01 D, w = 0.015 D: even rho / Fermi-liquid form = 0.99906
T = 0.01 D, w = 0.030 D: even rho / Fermi-liquid form = 0.99885
second order: int rho(w,0)/w^2 dw = 0.06813, slope value 1/Z-1 = 0.0681256
fit: 12 temperatures, 0.004 to 0.02 D, degree 8 for Im Sigma/T
second order: 1/Z-1 = 0.0681256, Z = 0.9362195, C = 0.0879554 1/D
  n=0: a1 = -0.214023 (formula -0.214023), a2 = 0.00000 (formula 0.00000) 1/D
  n=1: a1 = -0.642069 (formula -0.642069), a2 = 6.94468 (formula 6.94468) 1/D
  n=2: a1 = -1.070115 (formula -1.070115), a2 = 20.83403 (formula 20.83403) 1/D
  a3(n=0) = 2.5112 1/D^2; a4(n=0) = 0.00, a4(n=1) = 131.6 1/D^3
  Re Sigma(i pi T) without Hartree: 0.013529 D, T^2 coefficient -0.0607 1/D
ladder: 1/Z-1 = 0.1193208, Z = 0.8933989, C = 0.2205031 1/D
  n=0: a1 = -0.374857 (formula -0.374857), a2 = 0.00000 (formula 0.00000) 1/D
  n=1: a1 = -1.124572 (formula -1.124572), a2 = 17.41022 (formula 17.41023) 1/D
  n=2: a1 = -1.874286 (formula -1.874287), a2 = 52.23045 (formula 52.23068) 1/D
  a3(n=0) = 7.0998 1/D^2; a4(n=0) = 0.00, a4(n=1) = 1897.2 1/D^3
  Re Sigma(i pi T) without Hartree: 0.017843 D, T^2 coefficient 0.0360 1/D
second order, T = 0.005 D: Im S0 = -1.0698011e-03 D, Im S1 = -3.0416401e-03 D
  Z_0 = 0.936237, Z_1 = 0.939368, C estimate = 0.08499 1/D
second order, T = 0.01 D: Im S0 = -2.1377206e-03 D, Im S1 = -5.7648773e-03 D
  Z_0 = 0.936289, Z_1 = 0.942359, C estimate = 0.08211 1/D
  error ratio on doubling T: Z_0 3.998, Z_1 1.950
ladder, T = 0.005 D: Im S0 = -1.8733996e-03 D, Im S1 = -5.2103845e-03 D
  Z_0 = 0.893444, Z_1 = 0.900440, C estimate = 0.20761 1/D
ladder, T = 0.01 D: Im S0 = -3.7414887e-03 D, Im S1 = -9.6786881e-03 D
  Z_0 = 0.893579, Z_1 = 0.906870, C estimate = 0.19578 1/D
  error ratio on doubling T: Z_0 3.994, Z_1 1.913
for D = 1 eV: T = 0.01 D is 116.05 K, ladder Im S0 = -3.7415 meV
b = 4.0: a2(n=0) = -29.6088 1/D, -(b-1) pi^2 C = -29.6088 1/D
phonon lambda = 0.5, T = 0.2 w0: Im S0/(pi T) = -0.50000000, Im S^R(0) = -0.02117 w0
phonon lambda = 0.5, T = 1.0 w0: Im S0/(pi T) = -0.50000000, Im S^R(0) = -1.33662 w0
phonon lambda = 0.5, T = 3.0 w0: Im S0/(pi T) = -0.50000000, Im S^R(0) = -4.62624 w0
\end{verbatim}
